**Complete enumeration of coincidence interfaces between two planar lattices**

The program lists all maps `T = A (N/D) B^-1` that carry a film superlattice onto a substrate superlattice below chosen limits of area and strain. `A` and `B` are the substrate and film bases, `N/D` is a rational matrix in lowest terms, and `V` is an integer matrix of determinant one that relates the two reduced bases. It asserts that Hermite normal forms agree with explicit subgroups, that reduced bases have the shortest lengths found by scanning, and that the bound on `V` holds for 2500 randomly strained cells. The full list is asserted equal to a direct search over pairs of film vectors, both for two oblique lattices and for the worked example. The formula for the smallest common cell is asserted against explicit counting. For rough MoS2 and graphene lattice constants, with limits of 2 nm² and 2 %, the output shows 66 interfaces in six symmetry classes, of which a comparison of reduced bases with `V` = 1 finds four here. That count depends on how the reduction chooses between the equivalent 60° and 120° bases of a hexagonal cell: taking the 120° basis in both lattices gives all six classes. The least strain is 0.56 % in magnitude, for 31 graphene cells on 19 film cells. The output also shows how the list responds to thermal mismatch and to a change of 0.001 nm in the film lattice constant.

## Program and output

```python
# Result under test: every coincidence interface between two planar lattices,
# below a limit of cell area and of film strain, is found by
#   Hermite normal forms -> Gauss reduction -> a bounded set of unimodular V.
# A, B : substrate and film basis matrices (columns are vectors, nm)
# P, Q : integer matrices of the matched substrate and film cells
# T    : map film -> substrate, T = A P Q^-1 B^-1 = A (N/D) B^-1
# key  : (N11, N12, N21, N22, D) in lowest terms, one key per interface
# eps  : largest allowed |(singular value of T) - 1|
import itertools
from math import gcd, ceil, floor, sqrt, pi
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import minimize_scalar


def hermite_forms(n):
    return [np.array([[a, b], [0, n // a]])
            for a in range(1, n + 1) if n % a == 0 for b in range(a)]


def gauss_reduce(L, H):
    """Integer matrix P, same superlattice as H, with L@P reduced, right-handed."""
    P = H.copy()
    while True:
        v = L @ P
        n1, n2 = v[:, 0] @ v[:, 0], v[:, 1] @ v[:, 1]
        if n1 > n2 * (1 + 1e-9):
            P = P[:, ::-1].copy()
            continue
        ratio = (v[:, 0] @ v[:, 1]) / n1
        if abs(ratio) <= 0.5 + 1e-9:
            break
        P[:, 1] -= int(np.rint(ratio)) * P[:, 0]
    if np.linalg.det(L @ P) < 0:
        P[:, 1] *= -1
    return P


def p_bound(F, eps):
    k2 = ((1 + eps) / (1 - eps)) ** 2
    assert k2 < 3
    aspect2 = (F[:, 1] @ F[:, 1]) / (F[:, 0] @ F[:, 0])
    return int(0.5 + sqrt(0.25 + (k2 - 1) * aspect2) + 1e-9)


V_CACHE = {}


def unimodular_set(pmax):
    if pmax not in V_CACHE:
        V_CACHE[pmax] = np.array(
            [[[x, p], [y, q]] for x in (-1, 0, 1) for y in (-1, 0, 1)
             for p in range(-pmax, pmax + 1) for q in (-1, 0, 1)
             if x * q - p * y == 1])
    return V_CACHE[pmax]


def strains(T):
    """Principal strains (low, high) and rotation angle, for det T > 0."""
    a, b, c, d = T[..., 0, 0], T[..., 0, 1], T[..., 1, 0], T[..., 1, 1]
    q = np.hypot(a + d, c - b) / 2
    r = np.hypot(a - d, b + c) / 2
    return q - r - 1, q + r - 1, np.arctan2(c - b, a + d)


def worst(T):
    low, high, _ = strains(T)
    return np.maximum(np.abs(low), np.abs(high))


def make_key(P, Q):
    (a, b), (c, d) = Q.tolist()
    N = P @ np.array([[d, -b], [-c, a]])
    vals = [int(x) for x in N.ravel()] + [a * d - b * c]
    g = gcd(*vals)
    return tuple(x // g for x in vals)


def smallest_cell(key):
    a, b, c, d, D = key
    det = a * d - b * c
    g = gcd(D, det)
    return det // g, D * D // g


def reduced_cells(L, n):
    Ps = [gauss_reduce(L, H) for H in hermite_forms(n)]
    cells = [L @ P for P in Ps]
    return Ps, cells, np.array([np.linalg.norm(c, axis=0) for c in cells])


def match(A, B, area_max, eps, use_V=True):
    area_s, area_f = np.linalg.det(A), np.linalg.det(B)
    found, film = {}, {}
    for ns in range(1, int(area_max / area_s + 1e-9) + 1):
        x = ns * area_s / area_f
        window = range(max(1, ceil(x / (1 + eps) ** 2 - 1e-9)),
                       floor(x / (1 - eps) ** 2 + 1e-9) + 1)
        if len(window) == 0:
            continue
        Ps, Ss, s_len = reduced_cells(A, ns)
        for nf in window:
            if nf not in film:
                film[nf] = reduced_cells(B, nf)
            Qs, Fs, f_len = film[nf]
            for P, S, sl in zip(Ps, Ss, s_len):
                near = np.all(np.abs(sl / f_len - 1) <= eps + 1e-9, axis=1)
                for j in np.flatnonzero(near):
                    V = (unimodular_set(p_bound(Fs[j], eps)) if use_V
                         else np.eye(2, dtype=int)[None])
                    T = S @ np.linalg.inv(Fs[j] @ V)
                    for i in np.flatnonzero(worst(T) <= eps):
                        Q = Qs[j] @ V[i]
                        found.setdefault(make_key(P, Q), (P, Q))
    return found


def direct_search(A, B, area_max, eps):
    """All pairs of film vectors that fit an unreduced substrate cell."""
    area_s, area_f = np.linalg.det(A), np.linalg.det(B)
    forms = [H for n in range(1, int(area_max / area_s + 1e-9) + 1)
             for H in hermite_forms(n)]
    radius = max(np.linalg.norm(A @ H, axis=0).max() for H in forms) / (1 - eps)
    m = int(radius * np.linalg.norm(np.linalg.inv(B), axis=1).max()) + 1
    grid = np.array(list(itertools.product(range(-m, m + 1), repeat=2)))
    length = np.linalg.norm(grid @ B.T, axis=1)
    B_inv, keys = np.linalg.inv(B), set()
    for H in forms:
        S = A @ H
        g1, g2 = [grid[np.abs(np.linalg.norm(S[:, k]) - length)
                       <= eps * length + 1e-9] for k in (0, 1)]
        det = np.outer(g1[:, 0], g2[:, 1]) - np.outer(g1[:, 1], g2[:, 0])
        x = np.linalg.det(S) / area_f
        i, j = np.nonzero((det >= x / (1 + eps) ** 2 - 1e-6)
                          & (det <= x / (1 - eps) ** 2 + 1e-6))
        if len(i) == 0:
            continue
        Q = np.stack([g1[i], g2[j]], axis=2)
        T = S @ np.linalg.inv(Q) @ B_inv
        sv = np.linalg.svd(T, compute_uv=False)
        for k in np.flatnonzero(np.abs(sv - 1).max(axis=1) <= eps):
            keys.add(make_key(H, Q[k]))
    return keys


def check_cells(keys):
    """Count film points that land on substrate points, inside one D x D block."""
    for key in keys:
        N, D = np.array(key[:4]).reshape(2, 2), key[4]
        pts = np.array(list(itertools.product(range(D), repeat=2))).T
        hits = int(np.all((N @ pts) % D == 0, axis=0).sum())
        ns, nf = smallest_cell(key)
        assert nf * hits == D * D
        assert ns * D * D == nf * (key[0] * key[3] - key[1] * key[2])


# --- normal forms against explicit subgroups of Z_n x Z_n
for n in range(1, 9):
    def span(u, v):
        return frozenset(((i * u[0] + j * v[0]) % n, (i * u[1] + j * v[1]) % n)
                         for i in range(n) for j in range(n))
    elements = list(itertools.product(range(n), repeat=2))
    groups = {g for u, v in itertools.combinations_with_replacement(elements, 2)
              for g in [span(u, v)] if len(g) == n}
    forms = hermite_forms(n)
    assert {span(H[:, 0].tolist(), H[:, 1].tolist()) for H in forms} == groups
    assert len(groups) == len(forms)

# --- reduction against scanned shortest vectors
rng = np.random.default_rng(5)
scan = [np.array(c) for c in itertools.product(range(-5, 6), repeat=2) if any(c)]
for _ in range(60):
    L = np.array([[1.0, rng.uniform(0, 0.5)], [0.0, rng.uniform(0.5, 2.0)]])
    R = L @ gauss_reduce(L, np.array([[2, 7], [1, 4]]))
    order = sorted(scan, key=lambda c: np.linalg.norm(L @ c))
    first = order[0]
    second = next(c for c in order if first[0] * c[1] != first[1] * c[0])
    expected = [np.linalg.norm(L @ first), np.linalg.norm(L @ second)]
    assert np.allclose(np.linalg.norm(R, axis=0), expected, atol=1e-10)

# --- bound on V for randomly strained cells, thin ones included
eps_test, largest_p = 0.03, 0
for _ in range(2500):
    L = np.array([[1.0, rng.uniform(-0.5, 0.5)],
                  [0.0, np.exp(rng.uniform(-0.1, 3.7))]])
    F = L @ gauss_reduce(L, np.eye(2, dtype=int))
    t, phi = rng.uniform(0, 2 * pi, 2)
    rot = np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
    ax = np.array([[np.cos(phi), -np.sin(phi)], [np.sin(phi), np.cos(phi)]])
    stretch = ax @ np.diag(1 + rng.uniform(-eps_test, eps_test, 2)) @ ax.T
    V = gauss_reduce(rot @ stretch @ F, np.eye(2, dtype=int))
    allowed = unimodular_set(p_bound(F, eps_test))
    assert np.any(np.all(allowed == V, axis=(1, 2)))
    largest_p = max(largest_p, abs(int(V[0, 1])))
assert largest_p >= 2

# --- a pair of cells on two sides of the jump of the reduced basis
S_jump = np.array([[1.0, 0.49], [0.0, 1.2]])
L_jump = np.array([[1.0, 0.51], [0.0, 1.2]])
F_jump = L_jump @ gauss_reduce(L_jump, np.eye(2, dtype=int))
bare = float(worst(S_jump @ np.linalg.inv(F_jump)))
V_jump = unimodular_set(p_bound(F_jump, eps_test))
cured = float(worst(S_jump @ np.linalg.inv(F_jump @ V_jump)).min())
assert bare > 0.2 and cured < 0.01

# --- whole algorithm against the direct search, lattices without symmetry
A_obl = np.array([[0.30, 0.11], [0.0, 0.37]])
B_obl = np.array([[0.41, 0.05], [0.0, 0.33]])
oblique = match(A_obl, B_obl, 1.6, 0.05)
assert len(oblique) > 0
assert set(oblique) == direct_search(A_obl, B_obl, 1.6, 0.05)
check_cells(oblique)

# --- worked example: MoS2 monolayer on one graphene sheet, rough inputs
a_sub, a_film, area_max, eps = 0.246, 0.316, 2.0, 0.02
hexagonal = np.array([[1.0, -0.5], [0.0, sqrt(3) / 2]])
A, B = a_sub * hexagonal, a_film * hexagonal
group = np.array([np.array(g).reshape(2, 2)
                  for g in itertools.product((-1, 0, 1), repeat=4)
                  if abs(g[0] * g[3] - g[1] * g[2]) == 1 and np.allclose(
                      (hexagonal @ np.array(g).reshape(2, 2)).T
                      @ (hexagonal @ np.array(g).reshape(2, 2)),
                      hexagonal.T @ hexagonal)])
signs = np.rint(np.linalg.det(group)).astype(int)
same_hand = (np.outer(signs, signs) == 1).ravel()


def orbit(key):
    N = np.array(key[:4]).reshape(2, 2)
    images = (group[:, None] @ N @ group[None]).reshape(-1, 4)[same_hand]
    return {tuple(row) + (key[4],) for row in images.tolist()}


def map_of(key, film_basis):
    N = np.array(key[:4]).reshape(2, 2)
    return A @ N @ np.linalg.inv(film_basis) / key[4]


def symmetry_classes(found, film_basis):
    classes, left, everything = {}, set(found), set(found)
    while left:
        members = orbit(next(iter(left)))
        assert members <= everything      # a complete list is closed

        def preference(k):
            angle = float(strains(map_of(k, film_basis))[2])
            return round(abs(angle), 7), angle < -1e-9, k
        classes[min(members)] = min(members, key=preference)
        left -= members
    return classes


found = match(A, B, area_max, eps)
assert set(found) == direct_search(A, B, area_max, eps)
check_cells(found)
classes = symmetry_classes(found, B)
naive = {min(orbit(k)) for k in match(A, B, area_max, eps, use_V=False)}
assert naive <= set(classes)

# --- film elasticity, plane stress, rough two-dimensional moduli
Y_film, Y_sub, poisson, adhesion = 120.0, 340.0, 0.25, 2.0
to_eV_nm2 = 1e-18 / charge


def elastic_energy(e1, e2, Y=Y_film):
    return (Y / (2 * (1 - poisson ** 2))
            * (e1 ** 2 + e2 ** 2 + 2 * poisson * e1 * e2) * to_eV_nm2)


# a strip pulled along one axis must contract by poisson and store Y e^2 / 2
pull = minimize_scalar(lambda y: elastic_energy(0.01, 0.01 * y))
assert abs(pull.x + poisson) < 1e-5
assert abs(pull.fun / (0.5 * Y_film * 1e-4 * to_eV_nm2) - 1) < 1e-6

rows = []
for key in classes.values():
    ns, nf = smallest_cell(key)
    P, Q = found[key]
    assert round(np.linalg.det(P)) == ns and round(np.linalg.det(Q)) == nf
    low, high, angle = [float(x) for x in strains(map_of(key, B))]
    rows.append((ns, max(abs(low), abs(high)), nf, low, high,
                 abs(np.degrees(angle)), elastic_energy(low, high), key))
rows.sort()
area_s, area_f = np.linalg.det(A), np.linalg.det(B)
n_max = int(area_max / area_s)

print(f"substrate, film lattice constant (rough): {a_sub}, {a_film} nm")
print(f"primitive areas: {area_s:.5f}, {area_f:.5f} nm^2")
print(f"limits: area {area_max} nm^2 (n_s <= {n_max}), strain {100*eps:.1f} %")
print("substrate superlattices up to n_s limit:",
      sum(len(hermite_forms(n)) for n in range(1, n_max + 1)))
print(f"V matrices for compact cells: {len(unimodular_set(1))}")
print(f"lattice point group order: {len(group)}")
print(f"interfaces (distinct N/D): {len(found)}; classes: {len(classes)}")
print(f"classes found by bare reduced bases (V=1, ties as coded): {len(naive)}")
print("n_s n_f area/nm^2 strain1/% strain2/% angle/deg E/(eV/nm^2) N / D")
for ns, w, nf, low, high, angle, energy, key in rows[:24]:
    print(f"{ns:3d} {nf:3d} {ns*area_s:7.4f} {100*low:7.3f} {100*high:7.3f}"
          f" {angle:7.3f} {energy:7.4f}  {key[:4]} / {key[4]}")
print(f"rows shown: {min(24, len(rows))} of {len(rows)}")
for limit in (1.0, 1.5, 2.0):
    part = [r for r in rows if r[0] * area_s <= limit]
    least = f"{100*min(r[1] for r in part):.3f} %" if part else "none"
    print(f"area limit {limit} nm^2: {len(part)} classes, least strain {least}")

best = min(rows, key=lambda r: r[1])
P, Q = found[best[7]]
T = map_of(best[7], B)
assert np.allclose(T @ B @ Q, A @ P, atol=1e-12)
cell = A @ P
cosine = cell[:, 0] @ cell[:, 1] / np.prod(np.linalg.norm(cell, axis=0))
print(f"least strained class: n_s={best[0]}, n_f={best[2]}")
print(f"  P = {P.tolist()}, Q = {Q.tolist()}")
print(f"  T = {np.round(T, 5).tolist()}")
print("  cell sides {:.4f}, {:.4f} nm".format(*np.linalg.norm(cell, axis=0)),
      f"angle {np.degrees(np.arccos(cosine)):.2f} deg")

print(f"jump example: strain {100*bare:.2f} % with V=1, {100*cured:.3f} % with best V")
thin = np.array([[1.0, 0.3], [0.0, 40.0]])
shear = np.array([[1.0, eps_test], [eps_test, 1.0]])
V_thin = gauss_reduce(shear @ thin, np.eye(2, dtype=int))
assert abs(V_thin[0, 1]) >= 2
print(f"thin cell 1 x 40, strain {100*eps_test:.0f} %: V = {V_thin.tolist()},",
      f"bound |p| <= {p_bound(thin, eps_test)}")

# --- effects left out, for the numbers of the example
expansion_gap, heating = 7e-6, 700.0
hot = a_film * (1 + expansion_gap * heating)
print(f"thermal mismatch {expansion_gap:.0e}/K x {heating:.0f} K (rough):",
      f"{100*expansion_gap*heating:.2f} %")
for label, a_new in (("hot film", hot), ("film -0.001 nm", a_film - 0.001),
                     ("film +0.001 nm", a_film + 0.001)):
    B_new = a_new * hexagonal
    new = set(symmetry_classes(match(A, B_new, area_max, eps), B_new))
    print(f"  {label} ({a_new:.5f} nm): {len(new)} classes,",
          f"{len(new - set(classes))} gained, {len(set(classes) - new)} lost")
w = best[1]
share = minimize_scalar(lambda s: elastic_energy(s, s)
                        + elastic_energy(1 - s, 1 - s, Y_sub))
film_share = Y_sub / (Y_film + Y_sub)
assert abs(share.x - film_share) < 1e-6
print(f"2D moduli film, sheet (rough): {Y_film:.0f}, {Y_sub:.0f} N/m;",
      f"Poisson {poisson}")
print(f"film share of strain on a free sheet (both flat, equal Poisson ratios): {film_share:.3f}")
limit_energy = elastic_energy(eps, eps)
print(f"elastic energy, biaxial {100*eps:.0f} %: {limit_energy:.4f} eV/nm^2")
print(f"  over rough adhesion {adhesion} eV/nm^2: {limit_energy/adhesion:.3f};",
      f"least strained class: {best[6]/adhesion:.5f}")
print(f"unstrained film drifts by one film vector in {a_film/w:.1f} nm",
      "(least strained class)")
print("every check passed")
```

Running it gives:

```
substrate, film lattice constant (rough): 0.246, 0.316 nm
primitive areas: 0.05241, 0.08648 nm^2
limits: area 2.0 nm^2 (n_s <= 38), strain 2.0 %
substrate superlattices up to n_s limit: 1196
V matrices for compact cells: 20
lattice point group order: 12
interfaces (distinct N/D): 66; classes: 6
classes found by bare reduced bases (V=1, ties as coded): 4
n_s n_f area/nm^2 strain1/% strain2/% angle/deg E/(eV/nm^2) N / D
 12   7  0.6289   1.927   1.927  10.893  0.3709  (10, -2, 2, 8) / 7
 21  13  1.1006  -1.057  -1.057   3.004  0.1115  (17, -1, 1, 16) / 13
 21  13  1.1006  -1.057  -1.057  24.791  0.1115  (19, -8, 8, 11) / 13
 27  16  1.4150   1.128   1.128  30.000  0.1270  (6, -3, 3, 3) / 4
 31  19  1.6247  -0.562  -0.562  27.638  0.0315  (28, -13, 13, 15) / 19
 31  19  1.6247  -0.562  -0.562  14.465  0.0315  (27, -7, 7, 20) / 19
rows shown: 6 of 6
area limit 1.0 nm^2: 1 classes, least strain 1.927 %
area limit 1.5 nm^2: 4 classes, least strain 1.057 %
area limit 2.0 nm^2: 6 classes, least strain 0.562 %
least strained class: n_s=31, n_f=19
  P = [[5, 6], [-1, 5]], Q = [[2, 5], [-3, 2]]
  T = [[0.88091, -0.46128], [0.46128, 0.88091]]
  cell sides 1.3697, 1.3697 nm angle 60.00 deg
jump example: strain 48.85 % with V=1, 0.837 % with best V
thin cell 1 x 40, strain 3 %: V = [[1, -3], [0, 1]], bound |p| <= 14
thermal mismatch 7e-06/K x 700 K (rough): 0.49 %
  hot film (0.31755 nm): 6 classes, 0 gained, 0 lost
  film -0.001 nm (0.31500 nm): 6 classes, 1 gained, 1 lost
  film +0.001 nm (0.31700 nm): 6 classes, 0 gained, 0 lost
2D moduli film, sheet (rough): 120, 340 N/m; Poisson 0.25
film share of strain on a free sheet (both flat, equal Poisson ratios): 0.739
elastic energy, biaxial 2 %: 0.3995 eV/nm^2
  over rough adhesion 2.0 eV/nm^2: 0.200; least strained class: 0.01577
unstrained film drifts by one film vector in 56.2 nm (least strained class)
every check passed
```
